# The adiabatic barrier for degenerate proton transfer with constant coupling: verification in Python

```python
"""
Result under test: two diabatic proton states with energies lam*x^2 and
lam*(1-x)^2 and constant coupling V, 0 < V < lam/2, give a lower adiabatic
surface whose barrier is (lam - 2V)^2 / (4 lam).
lam : reorganization energy (eV)     V : coupling (eV)
x   : dimensionless environment coordinate, 0 and 1 at the diabatic minima
y   : x - 1/2                        offset : energy of site 2 minus site 1
The example is a proton shared by two oxygen sites in a phenolic resist.
All its parameters are rough, chosen values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import null_space
from scipy.optimize import brentq, minimize, minimize_scalar

EV = const.e


def barrier_formula(lam, V):
    return (lam - 2 * V) ** 2 / (4 * lam)


def two_state_matrix(x, lam, V, offset=0.0):
    x = np.asarray(x, dtype=float)
    H = np.empty(x.shape + (2, 2))
    H[..., 0, 0] = lam * x ** 2
    H[..., 1, 1] = lam * (1 - x) ** 2 + offset
    H[..., 0, 1] = H[..., 1, 0] = V
    return H


def scan_surface(lam, V, offset=0.0):
    """Find wells and top by diagonalization on a grid, no derived formula."""
    x = np.linspace(-0.5, 1.5, 20001)
    E = np.linalg.eigvalsh(two_state_matrix(x, lam, V, offset))[:, 0]
    inner = (E[1:-1] < E[:-2]) & (E[1:-1] <= E[2:])
    wells = np.where(inner)[0] + 1
    if len(wells) < 2:
        return {"wells": len(wells), "barrier": 0.0}
    left, right = wells[0], wells[-1]
    top = left + np.argmax(E[left:right + 1])
    return {"wells": len(wells), "barrier": E[top] - E[left],
            "x_left": x[left], "x_right": x[right], "x_top": x[top],
            "E_left": E[left], "E_top": E[top]}


# ---- barrier, extrema and condition on V, over a range of couplings ----
largest_error = 0.0
for lam_test in (0.6, 1.7):
    for ratio in (0.02, 0.05, 0.15, 0.25, 0.35, 0.45):
        V_test = ratio * lam_test
        s = scan_surface(lam_test, V_test)
        root = np.sqrt(1 - 4 * ratio ** 2)
        assert s["wells"] == 2
        error = abs(s["barrier"] - barrier_formula(lam_test, V_test))
        largest_error = max(largest_error, error)
        assert abs(s["x_left"] - (1 - root) / 2) < 2e-4   # grid step 1e-4
        assert abs(s["x_right"] - (1 + root) / 2) < 2e-4
        assert abs(s["x_top"] - 0.5) < 2e-4
        assert abs(s["E_left"] + V_test ** 2 / lam_test) < 1e-6
        assert abs(s["E_top"] - (lam_test / 4 - V_test)) < 1e-6
        # sign of the coupling is irrelevant
        assert abs(scan_surface(lam_test, -V_test)["barrier"]
                   - s["barrier"]) < 1e-10
assert largest_error < 1e-6
for ratio in (0.55, 0.8):
    assert scan_surface(0.6, ratio * 0.6)["wells"] == 1
    assert barrier_formula(0.6, ratio * 0.6) > 0   # formula invalid there
assert abs(scan_surface(0.6, 0.0)["barrier"] - 0.6 / 4) < 1e-6

# ---- example parameters ----
lam, V, T = 0.60, 0.03, 383.0
env_quantum = 0.02          # eV, environment quantum in a diabatic well
offset = 0.10               # eV, assumed acid-strength mismatch
half_distance = 0.020       # nm, proton wells at +- this distance
kT = const.k * T / EV
Eb = barrier_formula(lam, V)
scan = scan_surface(lam, V)

# ---- vertical gap and state weight in the left well ----
x_well = (1 - np.sqrt(1 - 4 * V ** 2 / lam ** 2)) / 2
levels, vectors = np.linalg.eigh(two_state_matrix(x_well, lam, V))
gap_well = levels[1] - levels[0]
weight_2 = vectors[1, 0] ** 2
assert abs(gap_well - lam) < 1e-10
assert abs(weight_2 - x_well) < 1e-10


# ---- curvatures from finite differences of the eigenvalue ----
def lower(x):
    return np.linalg.eigvalsh(two_state_matrix(x, lam, V))[0]


def curvature(x, h=2e-4):
    return (lower(x + h) - 2 * lower(x) + lower(x - h)) / h ** 2


curv_top = 2 * lam - lam ** 2 / V
curv_well = 2 * lam * (1 - 4 * V ** 2 / lam ** 2)
assert abs(curvature(0.5) - curv_top) < 1e-3
assert abs(curvature(x_well) - curv_well) < 1e-3

# ---- three coordinates with a common force-constant matrix ----
rng = np.random.default_rng(4)
A = rng.normal(size=(3, 3))
K = A @ A.T + np.eye(3)
d = rng.normal(size=3)
lam3 = 0.5 * d @ K @ d
V3 = 0.2 * lam3


def lower_3d(q):
    U1 = 0.5 * q @ K @ q
    U2 = 0.5 * (q - d) @ K @ (q - d)
    return np.linalg.eigvalsh(np.array([[U1, V3], [V3, U2]]))[0]


seam = null_space((K @ d)[None, :])   # directions that keep U1 = U2
well_3d = minimize(lower_3d, 0.1 * rng.normal(size=3)).fun
pass_3d = minimize(lambda z: lower_3d(d / 2 + seam @ z), [0.4, -0.3]).fun
barrier_3d = pass_3d - well_3d
assert abs(barrier_3d / barrier_formula(lam3, V3) - 1) < 1e-5


# ---- higher proton levels: quartic double well on a grid ----
def proton_model(npts):
    r = np.linspace(-0.06, 0.06, npts)                 # nm
    step = r[1] - r[0]
    prefactor = const.hbar ** 2 / (2 * const.m_p) / EV * 1e18  # eV nm^2
    n = np.arange(npts)
    diff = n[:, None] - n[None, :]
    safe = np.where(diff == 0, 1, diff)
    kinetic = np.where(diff == 0, np.pi ** 2 / 3, 2.0 / safe ** 2)
    kinetic = kinetic * np.where(diff % 2 == 0, 1, -1)
    kinetic = kinetic * prefactor / step ** 2
    shape = ((r / half_distance) ** 2 - 1) ** 2

    def splitting(height):
        e = np.linalg.eigvalsh(kinetic + np.diag(height * shape))
        return e[1] - e[0]

    height = brentq(lambda b: splitting(b) - 2 * V, 0.20, 1.5, xtol=1e-11)
    H0 = kinetic + np.diag(height * shape)
    e, c = np.linalg.eigh(H0)
    r01 = abs(c[:, 0] @ (r * c[:, 1]))

    def total(y):
        H = H0 - np.diag(lam * y * r / r01)
        return lam * (y * y + 0.25) + np.linalg.eigvalsh(H)[0]

    best = minimize_scalar(total, bounds=(0.2, 0.9), method="bounded",
                           options={"xatol": 1e-8})
    return {"height": height, "r01": r01, "gap2": e[2] - e[0],
            "zero": e[0], "barrier": total(0.0) - best.fun}


coarse, fine = proton_model(81), proton_model(121)
grid_shift = fine["barrier"] - coarse["barrier"]
assert abs(grid_shift) < 1e-5
assert fine["barrier"] > Eb      # extra levels can only deepen the wells

# ---- quantum motion of the environment coordinate ----
quantum_top = env_quantum * np.sqrt(-curv_top / (2 * lam))
quantum_well = env_quantum * np.sqrt(curv_well / (2 * lam))
u_top, u_well = quantum_top / kT, quantum_well / kT
tunnel_factor = quad(lambda e: np.exp(-e) / (1 + np.exp(-2 * np.pi * e / u_top)),
                     -30, 40, limit=400, points=[0.0])[0]
assert abs(tunnel_factor - (u_top / 2) / np.sin(u_top / 2)) < 1e-6
level_sum = np.exp(-u_well * (np.arange(2000) + 0.5)).sum()
well_factor = 1 / (u_well * level_sum)
assert abs(well_factor - np.sinh(u_well / 2) / (u_well / 2)) < 1e-8

# ---- Landau-Zener formula for an imposed constant sweep ----
# The sweep rate is taken from the mean thermal speed. The kinetic energy at
# that speed, kT/pi, is well below the gap 2V at the top, so such a passage
# cannot reach the upper surface there. The result tests the formula and is
# not the fraction of thermal passages that stay on the lower surface.
omega = env_quantum * EV / const.hbar
inertia = 2 * lam * EV / omega ** 2                # for dimensionless x
mean_speed = np.sqrt(2 * const.k * T / (np.pi * inertia))
gap_rate = 2 * lam * EV * mean_speed               # J/s
lz_exponent = 2 * np.pi * (V * EV) ** 2 / (const.hbar * gap_rate)
follow = 1 - np.exp(-lz_exponent)
v_scaled = np.sqrt(lz_exponent / (2 * np.pi))      # hbar = sweep rate = 1


def sweep_matrix(t):
    return np.array([[t / 2, v_scaled], [v_scaled, -t / 2]])


t_end = 40.0
start = np.linalg.eigh(sweep_matrix(-t_end))[1][:, 0].astype(complex)
end = np.linalg.eigh(sweep_matrix(t_end))[1][:, 0]
run = solve_ivp(lambda t, c: -1j * (sweep_matrix(t) @ c), (-t_end, t_end),
                start, method="DOP853", rtol=1e-8, atol=1e-10)
follow_direct = abs(end @ run.y[:, -1]) ** 2
assert abs(follow_direct - follow) < 3e-3          # finite sweep time

# ---- offset and coupling changes ----
Eb_offset = scan_surface(lam, V, offset)["barrier"]
Eb_half = scan_surface(lam, V / 2)["barrier"]
Eb_double = scan_surface(lam, 2 * V)["barrier"]
V_strong = 0.15
strong = scan_surface(lam, V_strong)["barrier"]

to_kj = EV * const.N_A / 1000
print(f"reorganization energy lambda: {lam:.2f} eV")
print(f"coupling V: {V:.3f} eV")
print(f"upper limit of V for two wells: {lam / 2:.2f} eV")
print(f"bake temperature: {T:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"left well position x: {x_well:.6f}")
print(f"weight of state 2 in left well: {weight_2:.6f}")
print(f"vertical gap at well: {gap_well:.4f} eV")
print(f"well energy, grid scan: {scan['E_left']:.5f} eV")
print(f"top energy, grid scan: {scan['E_top']:.5f} eV")
print(f"barrier, grid scan: {scan['barrier']:.5f} eV")
print(f"barrier, formula: {Eb:.5f} eV = {Eb * to_kj:.3f} kJ/mol")
print(f"largest scan-formula difference, all tests: {largest_error:.1e} eV")
print(f"diabatic crossing lambda/4: {lam / 4:.5f} eV")
print(f"linear estimate lambda/4 - V: {lam / 4 - V:.5f} eV")
print(f"Boltzmann factor of barrier: {np.exp(-Eb / kT):.5f}")
print(f"Boltzmann factor of lambda/4: {np.exp(-lam / 4 / kT):.5f}")
print(f"Boltzmann factor of lambda/4 - V: {np.exp(-(lam / 4 - V) / kT):.5f}")
print(f"strong coupling: {V_strong:.2f} eV")
print(f"strong-coupling barrier, grid scan: {strong:.5f} eV")
print(f"strong-coupling linear estimate: {abs(lam / 4 - V_strong):.5f} eV")
print(f"three-coordinate barrier / formula: "
      f"{barrier_3d / barrier_formula(lam3, V3):.7f}")
print(f"curvature at top: {curv_top:.3f} eV")
print(f"curvature at well: {curv_well:.3f} eV")
print(f"site offset: {offset:.2f} eV")
print(f"barrier toward higher site: {Eb_offset:.5f} eV")
print(f"barrier with V halved: {Eb_half:.5f} eV")
print(f"barrier with V doubled: {Eb_double:.5f} eV")
print(f"proton well separation: {2 * half_distance:.3f} nm")
print(f"matched proton double-well height: {fine['height']:.4f} eV")
print(f"proton ground level above well bottom: {fine['zero']:.4f} eV")
print(f"proton third level above ground: {fine['gap2']:.4f} eV")
print(f"proton transition length: {fine['r01']:.5f} nm")
print(f"barrier with all proton levels: {fine['barrier']:.5f} eV")
print(f"change due to higher levels: {fine['barrier'] - Eb:.5f} eV")
print(f"proton grid shift, 81 to 121 points: {grid_shift:.1e} eV")
print(f"environment quantum: {env_quantum:.3f} eV")
print(f"quantum of inverted barrier: {quantum_top:.4f} eV")
print(f"tunnelling rate factor, parabolic barrier: {tunnel_factor:.4f}")
print(f"quantized-well rate factor, harmonic well: {well_factor:.4f}")
print(f"Landau-Zener exponent: {lz_exponent:.4f}")
print(f"staying probability, imposed sweep, formula: {follow:.4f}")
print(f"staying probability, imposed sweep, propagation: {follow_direct:.4f}")
print("OK")
```

Output:

```
reorganization energy lambda: 0.60 eV
coupling V: 0.030 eV
upper limit of V for two wells: 0.30 eV
bake temperature: 383 K
thermal energy kT: 0.03300 eV
left well position x: 0.002506
weight of state 2 in left well: 0.002506
vertical gap at well: 0.6000 eV
well energy, grid scan: -0.00150 eV
top energy, grid scan: 0.12000 eV
barrier, grid scan: 0.12150 eV
barrier, formula: 0.12150 eV = 11.723 kJ/mol
largest scan-formula difference, all tests: 1.4e-09 eV
diabatic crossing lambda/4: 0.15000 eV
linear estimate lambda/4 - V: 0.12000 eV
Boltzmann factor of barrier: 0.02519
Boltzmann factor of lambda/4: 0.01062
Boltzmann factor of lambda/4 - V: 0.02636
strong coupling: 0.15 eV
strong-coupling barrier, grid scan: 0.03750 eV
strong-coupling linear estimate: 0.00000 eV
three-coordinate barrier / formula: 1.0000000
curvature at top: -10.800 eV
curvature at well: 1.188 eV
site offset: 0.10 eV
barrier toward higher site: 0.17592 eV
barrier with V halved: 0.13537 eV
barrier with V doubled: 0.09600 eV
proton well separation: 0.040 nm
matched proton double-well height: 0.3051 eV
proton ground level above well bottom: 0.1913 eV
proton third level above ground: 0.3458 eV
proton transition length: 0.01576 nm
barrier with all proton levels: 0.18080 eV
change due to higher levels: 0.05930 eV
proton grid shift, 81 to 121 points: -1.9e-14 eV
environment quantum: 0.020 eV
quantum of inverted barrier: 0.0600 eV
tunnelling rate factor, parabolic barrier: 1.1522
quantized-well rate factor, harmonic well: 1.0152
Landau-Zener exponent: 1.7806
staying probability, imposed sweep, formula: 0.8315
staying probability, imposed sweep, propagation: 0.8315
OK
```
